\section*{Why breakdown leakage can corrupt a floating node but spare static logic}

\section{Two nodes with the same defect}

\textbf{Q.} I stress two logic circuits until a gate oxide breaks down softly. Each then leaks a few microamperes. The static gate still gives the right output, but the dynamic circuit loses a stored high level. Why does the same leak have such different effects?

\textbf{A.} In the static gate a conducting transistor replaces the charge that leaks away. On the floating node nothing replaces it, so the loss accumulates. To make this quantitative, let the broken oxide belong to an nMOS transistor with a grounded source, and let the breakdown path join its gate to that source. The gate is our node, with voltage $V$ and constant capacitance $C$ to fixed potentials. Charge balance gives
\begin{equation}
C\frac{dV}{dt}=I_R(V)-I_L(V),
\label{balance}
\end{equation}
where $I_R$ is the current supplied to the node and $I_L$ is the leakage to ground, both counted positive. The node starts at the supply voltage $V_{DD}$. The following stage reads it as high while $V>V_M$.

In the static gate $I_R$ comes from a pMOS transistor that is switched on. On the floating node the precharge transistor has been switched off, so $I_R=0$.

\textbf{Q.} What if the stored level is low?

\textbf{A.} Then there is no voltage across this path, and it removes no charge. A path from the node to the supply would reverse the roles: it would endanger a floating low level. I shall follow the high level with a path to ground.

\section{What the driver does}

\textbf{Q.} Does the driver stop the leakage?

\textbf{A.} No. It lets the node settle where supply and loss are equal. I use the square-law transistor model, with threshold magnitude $V_T$ and coefficient $k$. For $V>V_T$ the conducting pMOS supplies
\begin{equation}
I_R=k\left[(V_{DD}-V_T)\delta-\frac{\delta^2}{2}\right],
\qquad \delta=V_{DD}-V .
\label{driver}
\end{equation}
The quantity $\delta$ is the droop. At $\delta=0$ the driver supplies nothing; it responds only after the node has sagged.

For the breakdown path I take a power law,
\begin{equation}
I_L=I_0\left(\frac{V}{V_{DD}}\right)^p
=I_0\left(1-\frac{\delta}{V_{DD}}\right)^p .
\label{leak}
\end{equation}
Here $p=1$ is an ohmic path, and a larger $p$ describes a steeper characteristic. To first order in $\delta$,
\begin{equation}
I_R\simeq k(V_{DD}-V_T)\delta,\qquad
I_L\simeq I_0-\frac{pI_0}{V_{DD}}\delta .
\end{equation}
Since $dV/dt=-d\delta/dt$, equation (\ref{balance}) becomes
\begin{align}
C\frac{d\delta}{dt}&=I_L-I_R=I_0-G\delta,\\
G&=k(V_{DD}-V_T)+\frac{pI_0}{V_{DD}} .
\end{align}
Both terms in $G$ are positive: as the node sags, the driver supplies more and the leak takes less. Put $y=I_0-G\delta$. Then $dy/dt=-(G/C)y$, and $y=I_0$ at $t=0$, so $y=I_0e^{-Gt/C}$. Solving for the droop,
\begin{equation}
\delta(t)=\frac{I_0}{G}\left(1-e^{-Gt/C}\right).
\label{droop}
\end{equation}

\textbf{Q.} So the first moments should look the same with and without a driver?

\textbf{A.} Yes. For $t\ll C/G$, expanding the exponential to second order gives
\begin{equation}
\delta\simeq\frac{I_0t}{C}\left(1-\frac{Gt}{2C}\right).
\end{equation}
The leading term does not contain the driver. After a few times $C/G$, however, the static droop stops at $I_0/G$, while the floating node continues to fall.

\textbf{Q.} Please put numbers to that.

\textbf{A.} Take $V_{DD}=1.2$ V, $V_T=0.35$ V, $k=250\ \mu\mathrm{A/V^2}$, $C=5$ fF, $I_0=5\ \mu$A and $p=3$. The driver conductance is $250\times0.85=212.5\ \mu$S. The leak contributes $3\times5/1.2=12.5\ \mu$S, so $G=225\ \mu$S. Therefore
\begin{equation}
\frac{C}{G}=22.2\ \mathrm{ps},\qquad
\frac{I_0}{G}=22.2\ \mathrm{mV}.
\end{equation}
Numerical integration of (\ref{balance}) with the full currents (\ref{driver}) and (\ref{leak}) gives these droops:
\begin{center}
\begin{tabular}{rrr}
time (ps) & static (mV) & floating (mV)\\
1 & 0.98 & 1.00\\
20 & 13.2 & 19.5\\
100 & 22.2 & 89.0\\
1000 & 22.5 & 465
\end{tabular}
\end{center}
The final static value is 1.4\% above the linear result. The second-order terms explain this. At rest they give
\begin{equation}
G\delta=I_0+\frac{k\delta^2}{2}
+\frac{p(p-1)I_0\delta^2}{2V_{DD}^2}.
\end{equation}
With $\delta=0.0225$ V the two corrections are about $0.063$ and $0.005\ \mu$A, together 1.4\% of $I_0$. Most of the difference comes from the bending of the driver's characteristic.

\textbf{Q.} Is the static gate then truly unharmed?

\textbf{A.} Its logic level is unharmed. In this model the receiver's pMOS stays off, because the droop is far below its threshold of 0.35 V. There are still costs. The leak draws at most $1.2\times5=6\ \mu$W while the node is high. The node's rise from zero to 0.6 V, which takes 33.6 ps, becomes 0.18\% slower. The receiver's nMOS also loses 22.5 mV of its 850 mV gate overdrive, or 2.6\%. In the square-law model its saturation current varies as the square of the overdrive, so it falls by about 5\%; a short, velocity-saturated transistor loses less, nearer 4\%. ``Harmless'' therefore means that the bit is correct, not that the circuit is unchanged.

\section{Retention on the floating node}

\textbf{Q.} For the dynamic node I would write capacitance times voltage margin, divided by leakage. Is that right?

\textbf{A.} It is right when both the capacitance and the leakage are constant over the margin. In general, set $I_R=0$ in (\ref{balance}) and separate the variables:
\begin{equation}
dt=-\frac{C\,dV}{I_L(V)} .
\end{equation}
The voltage runs down from $V_{DD}$ to $V_M$. Reversing the limits removes the minus sign:
\begin{equation}
t_{\rm ret}=\int_{V_M}^{V_{DD}}\frac{C\,dV}{I_L(V)} .
\label{retention}
\end{equation}
For constant $I_L$ this is your expression, $C(V_{DD}-V_M)/I_L$. For a varying leak your expression survives if the current in it is the harmonic mean over voltage, defined by
\begin{equation}
\frac{1}{I_h}=\frac{1}{V_{DD}-V_M}
\int_{V_M}^{V_{DD}}\frac{dV}{I_L(V)} .
\end{equation}
The harmonic mean appears because the time spent on each small voltage step is inversely proportional to the current there.

\textbf{Q.} What does the power law give?

\textbf{A.} For $p\neq1$, insert (\ref{leak}) in (\ref{retention}):
\begin{align}
t_{\rm ret}&=\frac{CV_{DD}^{\,p}}{I_0}
\int_{V_M}^{V_{DD}}V^{-p}\,dV\\
&=\frac{CV_{DD}^{\,p}}{I_0}\,
\frac{V_M^{1-p}-V_{DD}^{1-p}}{p-1}\\
&=\frac{CV_{DD}}{(p-1)I_0}
\left[\left(\frac{V_{DD}}{V_M}\right)^{p-1}-1\right].
\label{power}
\end{align}
The last line uses $V_{DD}^{\,p}V_M^{1-p}=V_{DD}(V_{DD}/V_M)^{p-1}$. For $p=1$ the integral of $1/V$ gives the discharge of a capacitor through a resistor,
\begin{equation}
t_{\rm ret}=\frac{CV_{DD}}{I_0}\ln\frac{V_{DD}}{V_M}.
\end{equation}
Setting $p=0$ in (\ref{power}) returns $C(V_{DD}-V_M)/I_0$, as it should.

Let $V_M=0.6$ V, the midpoint of a balanced receiving inverter. The prefactor $CV_{DD}/I_0$ is $6\ \mathrm{fC}/5\ \mu\mathrm{A}=1.2$ ns, so for $p=3$
\begin{equation}
t_{\rm ret}=\frac{1.2\ \mathrm{ns}}{2}\,(2^2-1)=1.8\ \mathrm{ns}.
\end{equation}
If the bit must be held for 10 ns, it is lost.

\textbf{Q.} I measure the leak at full supply voltage. How wrong would the simple formula be?

\textbf{A.} Here it gives $5\ \mathrm{fF}\times0.6\ \mathrm V/5\ \mu\mathrm A=0.60$ ns, one third of the result for $p=3$. At $V_M$ the leak has dropped to $5/2^3=0.625\ \mu$A, and using that current gives 4.80 ns. For any leak that rises with voltage these two estimates bracket the retention time, because $1/I_L$ in (\ref{retention}) lies between its values at the two ends. The harmonic-mean current is $3.00\ \mathrm{fC}/1.80\ \mathrm{ns}=1.67\ \mu$A.

With $I_0$ held at $5\ \mu$A, the retention times for $p=0,1,3,5$ are 0.60, 0.83, 1.80 and 4.50 ns. Direct integration of the circuit equation reproduces all four. A single current reading at $V_{DD}$ is thus a poor predictor of retention unless the shape of the characteristic is also known.

\textbf{Q.} The node holds few electrons. May we treat the charge as continuous?

\textbf{A.} For this example, yes. The margin is $3.00$ fC, or about 18\,700 electrons. If each electron leaves after a mean waiting time $e/I_L(V)$, the sum of the waits is again 1.800 ns. If the waits are also independent and exponentially distributed, their variances add, and the standard deviation of the total is 0.015 ns, under 1\% of the retention time. Slow fluctuations of the breakdown path are another matter. A change that multiplies the whole characteristic by a factor $f$ divides the retention time by $f$.

\section{How large a leak can each node bear?}

\textbf{Q.} There must be a leak that defeats the static gate as well.

\textbf{A.} There is. Consider $I_R-I_L$ between $V_M$ and $V_{DD}$. As $V$ rises, the driver current falls and the leak grows, so the difference decreases steadily. At $V_{DD}$ it equals $-I_0$, which is negative. If it is positive at $V_M$, it vanishes once in between, and the node comes to rest there. If it is negative at $V_M$, it is negative throughout the interval and the node falls through the threshold. The condition for survival is
\begin{equation}
I_R(V_M)>I_L(V_M).
\label{survive}
\end{equation}
At $V_M$ the droop is 0.6 V, and the driver supplies
\begin{equation}
I_R(V_M)=250\left(0.85\times0.6-\frac{0.6^2}{2}\right)
=82.5\ \mu\mathrm A .
\end{equation}
For $p=3$ the leak at $V_M$ is $I_0/8$, so the static limit is $I_0=8\times82.5=660\ \mu$A.

The floating node fails when $t_{\rm ret}$ is shorter than the hold time $t_{\rm hold}$. Since $t_{\rm ret}\propto1/I_0$, its limit is
\begin{equation}
I_0=5\ \mu\mathrm A\times\frac{1.8\ \mathrm{ns}}{10\ \mathrm{ns}}
=0.90\ \mu\mathrm A .
\end{equation}
The limits differ by a factor of about 730. In simulations with the leak 5\% below each limit the corresponding node survived, and with the leak 5\% above it failed.

\textbf{Q.} What does this mean for a breakdown path that is still growing?

\textbf{A.} It passes the dynamic limit long before the static one. Suppose, as an illustration, that $I_0$ grows as $e^{t/\tau}$ while $p$ and the circuit stay fixed. The time between the two failures is then $\tau\ln733\simeq6.6\,\tau$. The value of $660\ \mu$A should be read with care, since it extends a soft-breakdown law to a very large current. If the path has become ohmic by then, the leak at $V_M$ is $I_0/2$, and the static limit drops to $2\times82.5=165\ \mu$A. The gap remains wide.

The dynamic limit also depends on the clock. With a hold time of 1 ns instead of 10 ns it would be $9\ \mu$A, and our $5\ \mu$A leak would not carry the node below $V_M$ in time. The table shows the node 465 mV down at that moment: still read as high, but with most of its margin gone.

\textbf{Q.} How can I be sure that the missing current is the cause, and not some other difference between the circuits?

\textbf{A.} Keep the dynamic node, its capacitance and its leak, and add a weak pMOS pull-up whose gate is grounded, so that it is always on. Condition (\ref{survive}) now applies to this transistor. It must supply more than $0.625\ \mu$A at $V_M$, whereas the static driver supplies $82.5\ \mu$A there. A transistor with
\begin{equation}
\frac{0.625}{82.5}=0.76\%
\end{equation}
of the driver's $k$ is therefore enough to keep the node above $V_M$ in this model. In a simulation lasting 1000 ns, a pull-up 5\% stronger than this limit held the node above threshold, and one 5\% weaker lost it. Nothing but the restoring current was changed.

\textbf{Q.} Would you build it that weak?

\textbf{A.} No. At the limit the node rests near 0.6 V, in the middle of the receiver's transition. A pull-up with 5\% of the driver's $k$ lets it rest at 0.936 V. The receiver's pMOS then sees 0.264 V, still below its threshold of 0.35 V. It is off only in the square-law sense: the subthreshold law used in the last section raises its leakage about 1500 times at this bias, and at 383 K the threshold is only a few tens of millivolts away. If the pull-up is controlled by the receiver's output, it weakens as that output rises, and the limit derived for a grounded gate is too optimistic. A pull-up must also remain weak enough for the evaluation transistors to discharge the node when the logic requires it.

\section{The model beside a real circuit}

\textbf{Q.} How close are these parameters to hardware?

\textbf{A.} They are rough values in the regime of 130 nm class CMOS logic with a 2 nm SiO$_2$ gate oxide. The square law is a long-channel model and overstates the current at large droop in such short devices. Dividing (\ref{driver}) by $1+\delta/(E_cL)$, with a velocity-saturation voltage $E_cL$ of 1 to 1.5 V, lowers $I_R(V_M)$ to 52--59 $\mu$A and the static limit from 660 to 410--470 $\mu$A, which is still several hundred times the dynamic limit. Soft-breakdown currents near 1 V vary over orders of magnitude; $5\ \mu$A represents a well-developed soft path, not a typical first event. The 10 ns hold is long for fast logic of this class and suits a slow or paused clock. The assumption of fixed node capacitance is broken in real devices. The receiver's pMOS has a channel capacitance of about 2.2 fF, which is largely absent while that transistor is off, above 0.85 V. Removing all of it there shortens retention by 0.27 ns, or 15\% of 1.8 ns. Between 0.85 V and $V_M$ the transistor is saturated and shows only two thirds of this capacitance. If the 5 fF includes the full 2.2 fF, the two effects together shorten retention by 0.45 ns, or 25\%.

\textbf{Q.} Does the receiver's output act back on the node?

\textbf{A.} Yes, and in the helpful direction. As the node falls, the output rises and pushes charge back through the gate--drain overlap capacitance $C_{gd}$, about 0.45 fF. The leak must remove this charge too. Suppose first that the output follows the node without delay, so that it reaches $V_{DD}/2$ while the node is at $V_M$. Up to that point the extra time obeys
\begin{equation}
\Delta t=\int\frac{C_{gd}\,dV_{\rm out}}{I_L}
\le\frac{C_{gd}V_{DD}/2}{I_L(V_M)}
=\frac{0.45\times0.6}{0.625}\ \mathrm{ns}=0.43\ \mathrm{ns},
\end{equation}
because the leak is never smaller than $I_L(V_M)$ before the threshold is reached. With this overlap term alone, retention is at most 2.23 ns, or 6.23 ns for $p=5$. The receiver's nMOS also couples the node to the output through its channel until it saturates. In the square-law model of a balanced receiver, this coupling is at most half the channel capacitance, 0.56 fF, and acts while the output rises by at most 0.25 V. It adds no more than 0.14 fC, which the leak removes in at most 0.22 ns for $p=3$ and 0.90 ns for $p=5$. Both totals stay below 10 ns, so the bit is still lost. These bounds concern the moment at which the node crosses $V_M$. A loaded receiver lags behind its input. With a 5 fF load, $k=250\ \mu\mathrm{A/V^2}$ for both its transistors and the overlap coupling alone, the node crosses $V_M$ at 1.9 ns, and the output reaches $V_{DD}/2$ only at 2.6 ns (4.9 and 6.6 ns for $p=5$), still well inside 10 ns.

\textbf{Q.} Could ordinary leakage have erased the bit before the oxide broke?

\textbf{A.} Not within 10 ns for these values. Take a fresh tunnelling density of 0.1 A/cm$^2$ at full voltage. Over a gate of $0.13\times0.5\ \mu\mathrm m^2$ it gives 0.065 nA. Add an off-current of 1 nA through the discharge transistors at 300 K. Treating both as constant, the simple formula gives about 2800 ns. For a hot circuit I take the off-current proportional to $T^2\exp[-eV_T/(nk_BT)]$, with a subthreshold ideality factor $n=1.4$ and a threshold that falls by 0.8 mV/K. Between 300 K and 383 K it then grows by a factor of about 56, to 56 nA. Retention is then 54 ns. This factor is a rough and rather pessimistic estimate: a mobility falling as $T^{-1.5}$ lowers it to about 39, and an effective threshold near 0.2 V, which suits an off-current as large as 1 nA better, lowers it to between 20 and 30. The healthy node still passes, but with much less in reserve. After breakdown this hot off-current is about 9\% of the breakdown leak at $V_M$, and it shortens the retention further.

Thermal noise on the node is small by comparison: $\sqrt{k_BT/C}=0.91$ mV at 300 K, against a margin of 600 mV.

\textbf{Q.} What should I measure to predict whether a particular dynamic node will fail?

\textbf{A.} Measure the leakage from $V_{DD}$ down to $V_M$ at the temperature of use, and add the other leakage currents with their signs. If $C$ varies appreciably, keep $C(V)$ inside the integral (\ref{retention}). Compare the result with the longest interval between refreshes, including any time for which the clock is stopped. If a pull-up is present, compare its current with the leak at each voltage instead: the node is held if the two balance above $V_M$. The numerical output gives the remaining values for this example.

\section*{Values computed for the example and the checks}
\begin{verbatim}
supply 1.2 V, reading threshold 0.6 V, V_T 0.35 V
node capacitance 5.0 fF, hold time 10 ns
driver coefficient k 250 uA/V^2
leak at V_DD 5.0 uA, exponent p 3
leak at V_M 0.625 uA
driver conductance 212.5 uS, leak slope 12.5 uS, G 225.0 uS
static settling time C/G 22.2 ps
static droop: linear law 22.22 mV, full model 22.53 mV
  t      1 ps: droop static   0.98 mV (law   0.98), floating    1.00 mV
  t     20 ps: droop static  13.22 mV (law  13.19), floating   19.51 mV
  t    100 ps: droop static  22.25 mV (law  21.98), floating   89.02 mV
  t   1000 ps: droop static  22.53 mV (law  22.22), floating  465.15 mV
static power cost 6.0 uW; rise to V_M 33.64 ps, slower by 0.18 %
charge to lose 3.00 fC
C*margin/I with I at V_DD 0.60 ns, with I at V_M 4.80 ns
  p 0: retention formula 0.600 ns, integrated 0.600 ns
  p 1: retention formula 0.832 ns, integrated 0.832 ns
  p 3: retention formula 1.800 ns, integrated 1.800 ns
  p 5: retention formula 4.500 ns, integrated 4.500 ns
harmonic-mean leak 1.667 uA
electrons to lose 18725, summed waits 1.800 ns, random spread 0.015 ns
driver current at V_M 82.5 uA
critical leak at V_DD: floating 0.90 uA, static 660 uA, ratio 733
smallest saving pull-up 0.76 % of driver k
pull-up of 5 % of driver k: node rests at 0.936 V
oxide 2 nm, gate length 0.13 um, widths n 0.5 um, p 1.0 um
fresh tunnelling 0.1 A/cm2 gives 0.065 nA; off-current 1.0 nA at 300 K, 56 nA at 383 K
hot estimate uses ideality 1.4, V_T slope 0.8 mV/K
retention before breakdown 2817 ns at 300 K, 54 ns at 383 K
hot off-current / breakdown leak at V_M 8.9 %
receiver pMOS channel 2.24 fF absent above 0.85 V: retention shorter by up to 0.27 ns
output feedback via 0.45 fF, p 3: longer by up to 0.43 ns, total 2.23 ns
output feedback via 0.45 fF, p 5: longer by up to 1.73 ns, total 6.23 ns
thermal noise sqrt(kT/C) 0.91 mV
\end{verbatim}
